Converting a Dingle temperature of 1 K into a quantum lifetime

**Question**

I have Shubnikov–de Haas oscillations from a two-dimensional electron gas in a GaAs quantum well, and the Dingle plot gives T_D = 1.0 K. I now need the quantum lifetime and I keep getting different answers. Setting ħ/τ equal to k_B T_D gives 7.6 ps. Calling k_B T_D the half width of a Landau level and using Γ = ħ/(2τ) gives 3.8 ps. The mobility, 10⁶ cm²/Vs, gives 38 ps. Which of these is the quantum lifetime, if any? And why is disorder described by a temperature at all?

**Answer**

None of the three. The first two have lost factors of π, and the third is a different lifetime. The factors can be traced by following the decay of a state to the width of a level, and the width to the damping of the oscillations.

**What is being defined**

The quantum lifetime τ_q is the time in which scattering empties a momentum state: its occupation decays as exp(−t/τ_q). The Dingle temperature is defined by the factor by which disorder damps the first harmonic of the oscillations,

exp(−2π² k_B T_D/ħω_c), with ω_c = eB/m.

I assume equally spaced Landau levels, all with the same Lorentzian width, independent of energy and field. Many levels are filled, so the lower end of the ladder can be ignored. Γ always means the half width at half maximum.

**From lifetime to level width**

The occupation is the squared modulus of an amplitude, so the amplitude decays at half the rate, as exp(−iE₀t/ħ − t/2τ_q). The line shape is its Fourier transform:

A(E) = (1/πħ) Re ∫₀^∞ dt exp[i(E − E₀)t/ħ − t/2τ_q]

= (1/πħ) Re { 1/[1/2τ_q − i(E − E₀)/ħ] }

= (1/πħ) (1/2τ_q) / [(1/2τ_q)² + (E − E₀)²/ħ²].

Multiplying numerator and denominator by ħ² gives

A(E) = (Γ/π) / [(E − E₀)² + Γ²], Γ = ħ/(2τ_q).

The 2 comes from the step between probability and amplitude. The full width is 2Γ = ħ/τ_q, so confusing half and full width costs a factor of two in the lifetime.

**From level width to damping**

Measure energy in units of the level spacing: x = E/ħω_c and γ = Γ/ħω_c. Relative to its zero-field value, the density of states is

D(x) = Σ_n (γ/π) / [(x − n − ½)² + γ²].

With the ladder extended in both directions, D has period 1 and can be written as a Fourier series with coefficients

c_s = ∫₀¹ dx D(x) exp(−2πisx).

Shifting the integration variable by n in each term leaves the exponential unchanged and moves the unit interval along the axis. The sum of all these intervals is the whole axis, so a single Lorentzian remains:

c_s = ∫ dx (γ/π) exp(−2πisx) / [(x − ½)² + γ²]

= exp(−iπs) ∫ dy (γ/π) exp(−2πisy) / (y² + γ²),

both integrals running from −∞ to ∞. For s > 0 the contour closes in the lower half plane around the pole y = −iγ. The residue of exp(−2πisy)/(y² + γ²) there is exp(−2πsγ)/(−2iγ). The clockwise contour multiplies it by −2πi, which gives (π/γ) exp(−2πsγ). Hence

c_s = (−1)^s exp(−2πsγ).

The coefficient for −s is the same, and c₀ = 1, so

D = 1 + 2 Σ_{s≥1} (−1)^s exp(−2πsΓ/ħω_c) cos(2πsE/ħω_c).

The first harmonic is damped by

exp(−2πΓ/ħω_c) = exp(−π/ω_cτ_q).

**Matching the two exponents**

Setting this equal to the factor that defines T_D,

2πΓ/ħω_c = 2π² k_B T_D/ħω_c, so Γ = π k_B T_D.

Inserting Γ = ħ/(2τ_q) gives ħ/(2τ_q) = π k_B T_D, or

τ_q = ħ/(2π k_B T_D).

The cyclotron energy has cancelled, so neither mass nor field enters the conversion. For your value,

τ_q = 1.05457×10⁻³⁴ J s / (2π × 1.38065×10⁻²³ J/K × 1.0 K) = 1.2×10⁻¹² s = 1.2 ps.

For Lorentzian levels the half width is Γ = 0.27 meV. Your first attempt dropped the 2π and is too long by that factor. Your second used Γ = k_B T_D in place of π k_B T_D and is too long by π.

**Why a temperature?**

Real temperature also damps the oscillations, because electrons within a few k_BT of the chemical potential μ contribute with different phases. The average of cos(2πE/ħω_c) is weighted by −df/dE, where f is the Fermi function. With u = (E − μ)/k_BT the weight is w(u) = 1/[4cosh²(u/2)], which is even. The average is therefore cos(2πμ/ħω_c) times

R = ∫ du w(u) exp(ipu), p = 2πk_BT/ħω_c.

The weight repeats when u is shifted by 2πi, while exp(ipu) is multiplied by exp(−2πp). A rectangle between the real axis and the line Im u = 2π therefore gives

R [1 − exp(−2πp)] = 2πi × (residue at u = iπ).

Put u = iπ + v. Then cosh²(u/2) = −sinh²(v/2), so w = −1/v² plus terms that stay finite, and exp(ipu) = exp(−πp)(1 + ipv + …). The residue is −ip exp(−πp), and

R = 2πp exp(−πp) / [1 − exp(−2πp)] = X/sinh X, X = πp = 2π²k_BT/ħω_c.

For large X this becomes 2X exp(−X), whose exponent has the form of the Dingle exponent with T in place of T_D. At B = 0.5 T and m = 0.067 m_e, ħω_c = 0.864 meV. Raising the real temperature from 3 K to 4 K, with the prefactor T divided out, multiplies the amplitude by 0.1396. A Dingle temperature of 1 K gives the factor 0.1396 at the same field.

The likeness stops at the exponent. The full thermal factor at a real temperature of 1 K is 0.561 at this field, because X/sinh X starts flat at low temperature while the Dingle factor does not. T_D also says nothing about how hot the electrons are: it stays finite in a disordered sample cooled towards absolute zero.

**Checking the Dingle plot**

After division by X/sinh X, the first harmonic of D has amplitude 2 exp(−π/ω_cτ_q). Since ω_cτ_q = eBτ_q/m,

ln(amplitude) = ln 2 − (πm/eτ_q)(1/B).

The mass enters here, in getting T_D from the data. As a test of the whole chain, I took the numerical half width of the line from a decaying amplitude with τ_q = 1.216 ps, gave it to every Landau level, and summed the levels at six fields from 0.3 to 0.8 T. The fitted slope was −0.984 T, which returns T_D = 1.000 K, and the intercept corresponds to a prefactor of 2.000.

A measured resistance has another prefactor. In the usual description, valid for ω_cτ_tr well above 1, the resistance follows the thermal average of D², because the density of states enters both the number of states that carry current and their scattering rate. For small oscillations D² ≈ 1 + 2(D − 1). The oscillation divided by the zero-field resistance then has the prefactor 4, and the expected intercept is ln 4 instead of ln 2. The slope is the same.

The linear step needs small oscillations. At 0.5 T and 0.3 K the thermally averaged first harmonic of D has amplitude 2 × 0.1396 × 0.944 = 0.26, and that of the resistance is about twice as large. At 0.8 T it is larger still, so the high-field end deserves the least trust.

**Why the mobility gives 38 ps**

The mobility contains the transport lifetime,

τ_tr = mμ_e/e = 38 ps,

where μ_e is the mobility. Every scattering event ends the life of a momentum state, but an event that turns the electron by a small angle θ hardly reduces the current. For elastic scattering on a circular Fermi line, the loss of forward momentum per event is the fraction 1 − cos θ, so

1/τ_tr = (1/τ_q) ⟨1 − cos θ⟩,

with the average taken over scattering events. If all directions are equally likely, ⟨cos θ⟩ = 0 and the two lifetimes agree. Here τ_tr/τ_q = 31. If all the angles are small, 1 − cos θ ≈ θ²/2, and the typical (root mean square) angle is √(2/31) ≈ 0.25 rad, about 15°. Such gentle deflections are what one expects from donors set back from the well. Putting 38 ps into the Dingle formula would predict T_D = 0.032 K, far below your value.

**How far to trust the 1 K**

The conversion is only as good as the T_D put into it. I estimated the main disturbances for rough typical values: a density of 3×10¹¹ cm⁻², a well 20 nm wide and a measurement temperature of 0.3 K. The apparent T_D values below come from the slope between the end points 0.3 T and 0.8 T, with a true T_D of 1 K.

*Density variations.* The phase of the oscillation is 2πE_F/ħω_c, and E_F = πħ²n/m is proportional to the density n. A Gaussian density spread of relative standard deviation δ therefore spreads the phase by σ = 2πδE_F/ħω_c. Averaging exp(iσz) over a normal variable z, by completing the square, gives exp(−σ²/2). For δ = 1% and E_F/ħω_c = 12.4 at 0.5 T, σ = 0.78 and the factor is 0.74. Read as lifetime broadening, this raises the apparent T_D to 1.35 K and shortens the apparent lifetime to 0.90 ps, about 26% below the true one.

The plot can reveal this. The extra exponent has the form −b/B², so the points bend downwards towards large 1/B. A straight line through the points at 1/B₁ and 1/B₂ has the extra part

−b(1/B₁ + 1/B₂)(1/B) + b/(B₁B₂),

which agrees with −b/B² at both fields. The slope is too steep and the intercept too high. The bend is slight: between 0.3 and 0.8 T the amplitudes lie at most about 9% above the line through the end points, while the prefactor read from the intercept rises by 37%. The intercept is therefore the more sensitive sign of an uneven density, provided that the oscillations are small, since large ones at the high-field end also raise it.

*Thermal factor.* If X/sinh X is not divided out, the apparent T_D is 1.07 K. The shift is far below 0.3 K because X stays below 1 in this field window, where X/sinh X has not yet reached its exponential fall; it grows with the measurement temperature.

*Mass.* For a measured slope, τ_q = πm/(e|slope|) is proportional to the mass used. In a two-band estimate the energy obeys E(1 + αE) = ħ²(k² + k_z²)/2m, with α = (1 − m/m_e)²/E_g, band gap E_g = 1.5 eV, and k_z fixed by the well. Differentiating with respect to k gives (1 + 2αE) dE/dk = ħ²k/m, so the cyclotron mass ħ²k/(dE/dk) is m(1 + 2αE). At the Fermi energy this is about 3% above m, and the extracted lifetime rises by the same 3%. I used hard walls, which put the level higher than finite barriers of the same width would, so the shift is somewhat overestimated within this model.

*Spin splitting.* The two spin ladders are displaced by ±gμ_BB/2, with μ_B the Bohr magneton. Averaging them multiplies the first harmonic by cos(πgm/2m_e), which is 0.999 for g = −0.44. For a constant g it does not depend on field, so the slope is unaffected. Exchange between the electrons can enlarge g, which is not included here.

*Second harmonic.* At 0.5 T and 0.3 K, and at fixed chemical potential, it is 12% of the first in D and 18% in D². In a well of fixed density the chemical potential itself oscillates with field, and the second harmonic seen against 1/B drops to about 1% and 4%; the peak and trough values used below are the same in both cases. All the numbers in this paragraph are for Lorentzian levels. With q = exp(−2πΓ/ħω_c) and φ = 2πE/ħω_c, the geometric series for D sums to (1 − q²)/(1 + 2q cos φ + q²). Its maxima therefore lie at the level centres and its minima midway between them, and averaging with the even, single-peaked thermal weight keeps them there. The second harmonic has the same value at both, so it cancels from half the peak-to-trough height. The third does not cancel: before thermal averaging it adds the fraction q², which is 2% at 0.5 T and 9% at 0.8 T. For a resistance that follows D², half the peak-to-trough height is 4q(1 + q²)/(1 − q²)², which exceeds 4q by 6% and 30% at these fields. In a fit to six fields from 0.3 to 0.8 T, at 0.3 K and with the thermal factor divided out, this raises the apparent T_D to about 1.10 K and the prefactor from 4 to about 5.3, so a high intercept alone does not prove an uneven density. Leaving out the highest fields reduces both errors.

*Second subband.* In the hard-wall well it lies 42 meV above the first, well beyond E_F = 10.7 meV, so one set of levels is enough.

Of the effects estimated here, uneven density moves the answer most, though the 1% spread is my assumption and not a property of your sample. I have not estimated a level width that changes with field. If a Lorentzian width Γ grew as √B, for example, the exponent −2πΓ/ħω_c would vary as 1/√B, and no single T_D would describe the data. Between 0.3 and 0.8 T the Dingle plot would be only slightly curved and could pass for straight, but its intercept would be clearly too low. The shape of the level matters as much as its width, and with ω_cτ_q between about 1 and 2.5 the levels of a real sample need not be Lorentzian. A Gaussian level of standard deviation σ_E damps the first harmonic by exp[−2π²σ_E²/(ħω_c)²]. If σ_E² = ħ²ω_c/(2πτ_q), a width that also grows as √B, this is again exp(−π/ω_cτ_q): the plot is straight, the intercept is normal and τ_q = ħ/(2πk_BT_D) still holds, but the half width runs from 0.25 to 0.41 meV over the field window and the higher harmonics are much smaller.

So T_D = 1.0 K means τ_q = 1.2 ps, and that is the value to quote if your plot is straight, has the expected intercept and was corrected for temperature. These signs are necessary but not a guarantee: a density spread of 0.5% raises T_D by 9% while lifting the prefactor by only 10%, and effects that move the intercept in opposite directions can cancel. For small errors, the relative uncertainty of τ_q equals that of T_D. The numerical output below lists the main values used here.

Computed values

```
INPUTS (sample values rough, GaAs well)
Dingle temperature            = 1.0 K
hbar                          = 1.05457e-34 J s
k_B                           = 1.38065e-23 J/K
mass / electron mass          = 0.067
sheet density                 = 3.0e+11 cm^-2
mobility                      = 1.0e+06 cm2/Vs
well width                    = 20 nm
measurement temperature       = 0.3 K
reference field               = 0.5 T
field window                  = 0.3 to 0.8 T
relative density spread       = 1.0 %
g factor                      = -0.44
band gap                      = 1.5 eV
MAIN RESULT
quantum lifetime              = 1.2157e-12 s
quantum lifetime              = 1.216 ps
half width Gamma              = 0.2707 meV
full width 2 Gamma            = 0.5414 meV
half width * tau_q / hbar     = 0.500000
AT THE REFERENCE FIELD
cyclotron energy              = 0.8639 meV
omega_c tau_q                 = 1.596
damping factor, formula       = 0.13961
damping factor, level sum     = 0.13961
cost of 1 K more (3 to 4 K)   = 0.13961
full thermal factor at 1 K    = 0.5607
DINGLE PLOT FROM LEVEL SUM
slope of ln(amplitude)        = -0.9844 T
exp(intercept)                = 2.0000
recovered T_D                 = 1.00000 K
recovered tau_q               = 1.216 ps
SLIPS AND TRANSPORT TIME
lifetime if 2 pi dropped      = 7.64 ps
lifetime if Gamma = k_B T_D   = 3.82 ps
transport lifetime            = 38.1 ps
transport / quantum lifetime  = 31.3
T_D if transport time used    = 0.0319 K
NEGLECTED EFFECTS
thermal factor at T_meas      = 0.9441
T_D, thermal factor ignored   = 1.065 K
Fermi energy                  = 10.72 meV
Fermi / cyclotron energy      = 12.4
density-spread factor         = 0.7380
T_D, density spread ignored   = 1.354 K
lifetime read from that T_D   = 0.898 ps
second / first harmonic       = 0.1184
spin-splitting factor         = 0.99893
nonparabolic mass increase    = 2.83 %
second subband above first    = 42.1 meV
```
